# Continuous field-induced polar ordering in Kittel's quartic antiferroelectric model: a numerical check

```python
"""
Result under test: the two-sublattice (Kittel) free-energy density
  f = alpha/2 (Pa^2+Pb^2) + beta/4 (Pa^4+Pb^4) + g Pa Pb - E (Pa+Pb)
with alpha, beta > 0 has a continuous field-driven antipolar-to-polar
transition when alpha < g <= 1.5 alpha, and a first-order one for g > 1.5 alpha.
Pa, Pb: sublattice polarizations; E: field; P = Pa+Pb: total polarization;
m = (Pa+Pb)/2; s = (Pa-Pb)/2, the antipolar order.
Units: field MV/cm, polarization uC/cm2, so energy density is in J/cm3.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

FIELD_SI = 1e8      # V/m in one MV/cm
POL_SI = 1e-2       # C/m2 in one uC/cm2
ENERGY_SI = 1e6     # J/m3 in one J/cm3


def density(pa, pb, field, alpha, beta, g):
    return (alpha / 2 * (pa**2 + pb**2) + beta / 4 * (pa**4 + pb**4)
            + g * pa * pb - field * (pa + pb))


def minima(field, alpha, beta, g):
    """All local minima (m, s), one of each sublattice-exchanged pair.
    Pb is eliminated from the stationarity equations, leaving a
    ninth-degree polynomial in Pa whose real roots are all examined."""
    scale = np.sqrt(alpha / beta)
    r = float(g / alpha)
    e = float(field / (alpha * scale))
    y = np.poly1d([-1 / r, 0.0, -1 / r, e / r])
    roots = (y * y * y + y + np.poly1d([r, -e])).roots
    found = []
    for root in roots:
        if abs(root.imag) > 1e-7:
            continue
        x = root.real
        yb = (e - x - x**3) / r
        stable = (1 + 3 * x**2) * (1 + 3 * yb**2) > r**2
        if stable and x - yb > -2e-6:
            found.append((scale * (x + yb) / 2, scale * (x - yb) / 2))
    return found


def equilibrium(field, alpha, beta, g):
    states = minima(field, alpha, beta, g)
    return min(states, key=lambda q: density(q[0] + q[1], q[0] - q[1],
                                             field, alpha, beta, g))


def critical(alpha, beta, g):
    """Derived m and field below which the polar state is unstable.
    For alpha < g <= 1.5 alpha, antipolar order vanishes there."""
    mc = np.sqrt((g - alpha) / (3 * beta))
    return mc, mc * (2 * alpha + 4 * g) / 3


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- local minima counted on a field grid ------------------------------
# A step of 0.001 misses the very narrow coexistence just above ratio 1.5,
# so the exact threshold rests on the derivation, not on this count.
scan_counts = {}
for ratio in (1.1, 1.25, 1.45, 1.5, 1.6, 2.0):
    top = 1.6 if ratio < 1.8 else 2.2
    counts = [len(minima(e, 1.0, 1.0, ratio))
              for e in np.arange(0.0, top, 0.001)]
    assert min(counts) == 1
    scan_counts[ratio] = max(counts)
    assert max(counts) == (1 if ratio <= 1.5 else 2)

# ---- growth exponents of the order just below the critical field -------
exponents = {}
for ratio in (1.25, 1.5):
    mc1, ec1 = critical(1.0, 1.0, ratio)
    s_far = equilibrium(ec1 - 1e-4, 1.0, 1.0, ratio)[1]
    s_near = equilibrium(ec1 - 1e-5, 1.0, 1.0, ratio)[1]
    exponents[ratio] = np.log10(s_far / s_near)
assert abs(exponents[1.25] - 0.5) < 0.01
assert abs(exponents[1.5] - 0.25) < 0.01
# s_near and mc1 now belong to the tricritical ratio
assert close(s_near**2, 6 * mc1 * np.sqrt(1e-5 / (24 * mc1)), 0.01)

# ---- worked example ----------------------------------------------------
alpha, beta, g = 0.16, 5e-4, 0.20
e_max = 3.0
par = (alpha, beta, g)
mc, ec = critical(*par)
s0 = equilibrium(0.0, *par)[1]
assert close(s0, np.sqrt((g - alpha) / beta), 1e-8)

low, high = 0.0, e_max
for _ in range(32):
    mid = (low + high) / 2
    if equilibrium(mid, *par)[1] > 0.05:
        low = mid
    else:
        high = mid
ec_numeric = low
assert abs(ec_numeric - ec) < 1e-4   # finite threshold on s shifts by 1e-5

m1, s1 = equilibrium(1.0, *par)
assert close((4 * g - 2 * alpha) * m1 - 8 * beta * m1**3, 1.0, 1e-8)
assert close(s1**2, (g - alpha) / beta - 3 * m1**2, 1e-8)


def slope(e_left, e_right):
    return 2 * (equilibrium(e_right, *par)[0]
                - equilibrium(e_left, *par)[0]) / (e_right - e_left)


step = 1e-4
chi_zero = slope(0.0, 1e-3)
chi_below = slope(ec - 2 * step, ec - step)
chi_above = slope(ec + step, ec + 2 * step)
assert close(chi_zero, 1 / (2 * g - alpha), 1e-4)
assert close(chi_below, 1 / (3 * alpha - 2 * g), 0.005)
assert close(chi_above, 1 / g, 0.005)
s_edge = equilibrium(ec - step, *par)[1]
assert close(s_edge**2 / step, 3 * mc / (3 * alpha - 2 * g), 0.01)

# stored energy: integral of E dP, against the closed expression
m_top, s_top = equilibrium(e_max, *par)
nodes, weights = np.polynomial.legendre.leggauss(16)
area = 0.0
for left, right in ((0.0, ec), (ec, e_max)):
    for x, w in zip(nodes, weights):
        e = (left + right) / 2 + (right - left) / 2 * x
        area += w * (right - left) / 2 * 2 * equilibrium(e, *par)[0]
work = e_max * 2 * m_top - area
work_formula = ((alpha + g) * m_top**2 + beta / 2 * m_top**4
                + (g - alpha)**2 / (2 * beta))
assert close(work, work_formula, 1e-6)

# ---- contrast case: first-order switching with a loop ------------------
g2 = 0.32
par2 = (alpha, beta, g2)
mc2, e_low = critical(*par2)
mu = np.sqrt((2 * g2 - alpha) / (12 * beta))
e_up = 2 / 3 * (4 * g2 - 2 * alpha) * mu
fields = np.linspace(5.3, 5.9, 1201)


def sweep(path):
    state = equilibrium(path[0], *par2)
    visited = []
    for e in path:
        state = min(minima(e, *par2),
                    key=lambda q: (q[0] - state[0])**2 + (q[1] - state[1])**2)
        visited.append(state)
    return np.array(visited)


up = sweep(fields)
down = sweep(fields[::-1])[::-1]
grid = fields[1] - fields[0]
up_seen = fields[up[:, 1] > 0.01].max()
low_seen = fields[down[:, 1] < 0.01].min()
assert abs(up_seen - e_up) < 2 * grid and abs(low_seen - e_low) < 2 * grid
loss = np.sum(2 * (down[:, 0] - up[:, 0])) * grid


def reduced(m, e):
    s = np.sqrt(max(0.0, (g2 - alpha) / beta - 3 * m**2))
    return density(m + s, m - s, e, *par2)


m_polar = brentq(lambda m: (alpha + g2) * m + beta * m**3 - e_up, 0, 50)
m_anti = brentq(lambda m: (4 * g2 - 2 * alpha) * m - 8 * beta * m**3 - e_low,
                0, mu)
released = (reduced(mu, e_up) - reduced(m_polar, e_up)
            + reduced(mc2, e_low) - reduced(m_anti, e_low))
assert close(loss, released, 0.02)   # jump fields resolved to one grid step

# ---- neglected effects, from rough inputs ------------------------------
kelvin, curie = 300.0, 1e5
dalpha_dt = 2 / (const.epsilon_0 * curie) * POL_SI / FIELD_SI
t_first = kelvin + (2 * g / 3 - alpha) / dalpha_dt
t_lost = kelvin + (g - alpha) / dalpha_dt
ec_400 = critical(alpha + 100 * dalpha_dt, beta, g)[1]

film_nm, layer_nm, layer_eps = 10.0, 0.5, 30.0
disp = 2 * mc * POL_SI + const.epsilon_0 * ec * FIELD_SI
volt_film = ec * FIELD_SI * film_nm * 1e-9
volt_layer = disp * layer_nm * 1e-9 / (const.epsilon_0 * layer_eps)
vacuum = const.epsilon_0 * (e_max * FIELD_SI)**2 / 2 / ENERGY_SI
breakdown = 4.0

# order gains chi-difference/2 * (distance from ec)^2 over the polar state
gap = 1e-3
e_test = ec - gap
ms, ss = equilibrium(e_test, *par)
mp = brentq(lambda m: (alpha + g) * m + beta * m**3 - e_test, 0, 50)
gain = density(mp, mp, e_test, *par) - density(ms + ss, ms - ss, e_test, *par)
chi_jump = 1 / (3 * alpha - 2 * g) - 1 / g
assert close(gain, chi_jump * gap**2 / 2, 0.02)
grain_m3 = (film_nm * 1e-9)**3
thermal = const.k * kelvin / grain_m3 / ENERGY_SI
rounding = np.sqrt(2 * thermal / chi_jump)

# relaxed strain adds -(lam/4)(Pa^2+Pb^2)^2; strain = 2 q_strain (Pa^2+Pb^2),
# which equals q_strain * P^2 only in the polar state Pa = Pb
q_strain, stiffness = 0.05, 2e11
lam_ratio = 8 * stiffness * q_strain**2 / (beta * FIELD_SI / POL_SI**3)
big_r = (g + alpha) / (g - alpha)
x_lim = (big_r + np.sqrt(big_r**2 + 24)) / 4
lam_limit = (x_lim - 3) / (2 * (x_lim - 1))


def edge_curvature(ratio):
    lam = ratio * beta
    m_edge = np.sqrt((g - alpha) / (3 * beta - 2 * lam))

    def lowest(m):
        def energy(s):
            pa, pb = m + s, m - s
            return density(pa, pb, 0.0, *par) - lam / 4 * (pa**2 + pb**2)**2
        return minimize_scalar(energy, bounds=(0, 15), method="bounded",
                               options={"xatol": 1e-8}).fun
    m, h = m_edge - 0.02, 0.01
    return (lowest(m + h) - 2 * lowest(m) + lowest(m - h)) / h**2


assert edge_curvature(0.9 * lam_limit) > 0 > edge_curvature(1.1 * lam_limit)

barrier_ev, mass_ratio, hold = 2.0, 0.2, 1e-3
barrier = barrier_ev * const.e
mass = mass_ratio * const.m_e
e_si = e_max * FIELD_SI
current = (const.e**3 / (8 * np.pi * const.h * barrier * mass_ratio) * e_si**2
           * np.exp(-4 * np.sqrt(2 * mass) * barrier**1.5
                    / (3 * const.hbar * const.e * e_si)))
leak_energy = current * e_si * hold / ENERGY_SI

# ---- printed numbers ---------------------------------------------------
to_eps = POL_SI / FIELD_SI / const.epsilon_0
print(f"alpha = {alpha:.2f}, g = {g:.2f} MV/cm per uC/cm2; g/alpha = {g/alpha:.2f}")
print(f"beta = {beta:.4f} MV/cm per (uC/cm2)^3")
for ratio, count in scan_counts.items():
    print(f"g/alpha = {ratio:.2f}: most coexisting minima = {count}")
print(f"order exponent at g/alpha 1.25: {exponents[1.25]:.3f}")
print(f"order exponent at g/alpha 1.50: {exponents[1.5]:.3f}")
print(f"zero-field order s0 = {s0:.2f} uC/cm2")
print(f"m at transition = {mc:.2f} uC/cm2")
print(f"P at transition = {2*mc:.2f} uC/cm2")
print(f"critical field, formula = {ec:.4f} MV/cm")
print(f"critical field, minimization = {ec_numeric:.4f} MV/cm")
for e in (0.0, 1.0, 1.8, 1.9, 2.0, e_max):
    m, s = equilibrium(e, *par)
    print(f"E = {e:.1f} MV/cm: P = {2*m:.2f}, s = {abs(s):.2f} uC/cm2")
for name, chi in (("at zero field", chi_zero), ("just below Ec", chi_below),
                  ("just above Ec", chi_above)):
    print(f"dP/dE {name} = {chi:.2f} uC/cm2 per MV/cm; eps_r = {1+chi*to_eps:.0f}")
print(f"stored energy to {e_max:.1f} MV/cm: integral = {work:.3f} J/cm3")
print(f"stored energy, formula = {work_formula:.3f} J/cm3")
print(f"critical field = {ec*FIELD_SI*1e-10:.5f} V/angstrom")
print(f"P at transition = {2*mc*POL_SI/const.e*1e-20:.5f} e/angstrom^2")
print(f"stored energy = {work*ENERGY_SI/const.e*1e-30:.3e} eV/angstrom^3")
print(f"contrast g = {g2:.2f} MV/cm per uC/cm2; g/alpha = {g2/alpha:.2f}")
print(f"contrast: antipolar state lost at {e_up:.3f} MV/cm (sweep {up_seen:.3f})")
print(f"contrast: polar state lost at {e_low:.3f} MV/cm (sweep {low_seen:.3f})")
print(f"contrast: loss per one-sided loop, no thermal switching = {loss:.2f} J/cm3")
print(f"rough Curie constant = {curie:.0e} K; reference T = {kelvin:.0f} K")
print(f"without strain, for this rough Curie constant: first order below T = {t_first:.0f} K; no antipolar order above {t_lost:.0f} K")
print(f"critical field at 400 K = {ec_400:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.1f} MV/cm; used/breakdown = {e_max/breakdown:.2f}")
print(f"film {film_nm:.0f} nm; interface layer {layer_nm:.1f} nm, eps_r {layer_eps:.0f}")
print(f"voltage at Ec: film {volt_film:.2f} V, layer adds {volt_layer:.2f} V")
print(f"vacuum field energy at top field = {vacuum:.2f} J/cm3")
print(f"distance below Ec where energy gain is about kT (not the full rounding width), (10 nm)^3 grain = {rounding:.3f} MV/cm")
print(f"rough electrostriction {q_strain:.2f} m4/C2, stiffness {stiffness/1e9:.0f} GPa")
print(f"strain term/beta = {lam_ratio:.3f}; first order beyond {lam_limit:.3f}")
print(f"rough tunnel barrier {barrier_ev:.1f} eV, mass ratio {mass_ratio:.1f}")
print(f"tunnel current at top field = {current*1e-4:.1e} A/cm2")
print(f"tunnel loss in {hold*1e3:.0f} ms hold = {leak_energy:.1e} J/cm3")
print("OK")
```

It prints:

```
alpha = 0.16, g = 0.20 MV/cm per uC/cm2; g/alpha = 1.25
beta = 0.0005 MV/cm per (uC/cm2)^3
g/alpha = 1.10: most coexisting minima = 1
g/alpha = 1.25: most coexisting minima = 1
g/alpha = 1.45: most coexisting minima = 1
g/alpha = 1.50: most coexisting minima = 1
g/alpha = 1.60: most coexisting minima = 2
g/alpha = 2.00: most coexisting minima = 2
order exponent at g/alpha 1.25: 0.500
order exponent at g/alpha 1.50: 0.250
zero-field order s0 = 8.94 uC/cm2
m at transition = 5.16 uC/cm2
P at transition = 10.33 uC/cm2
critical field, formula = 1.9279 MV/cm
critical field, minimization = 1.9279 MV/cm
E = 0.0 MV/cm: P = 0.00, s = 8.94 uC/cm2
E = 1.0 MV/cm: P = 4.34, s = 8.12 uC/cm2
E = 1.8 MV/cm: P = 9.04, s = 4.33 uC/cm2
E = 1.9 MV/cm: P = 10.00, s = 2.24 uC/cm2
E = 2.0 MV/cm: P = 10.69, s = 0.00 uC/cm2
E = 3.0 MV/cm: P = 15.40, s = 0.00 uC/cm2
dP/dE at zero field = 4.17 uC/cm2 per MV/cm; eps_r = 48
dP/dE just below Ec = 12.49 uC/cm2 per MV/cm; eps_r = 142
dP/dE just above Ec = 5.00 uC/cm2 per MV/cm; eps_r = 57
stored energy to 3.0 MV/cm: integral = 23.820 J/cm3
stored energy, formula = 23.820 J/cm3
critical field = 0.01928 V/angstrom
P at transition = 0.00645 e/angstrom^2
stored energy = 1.487e-04 eV/angstrom^3
contrast g = 0.32 MV/cm per uC/cm2; g/alpha = 2.00
contrast: antipolar state lost at 5.724 MV/cm (sweep 5.724)
contrast: polar state lost at 5.508 MV/cm (sweep 5.508)
contrast: loss per one-sided loop, no thermal switching = 1.09 J/cm3
rough Curie constant = 1e+05 K; reference T = 300 K
without strain, for this rough Curie constant: first order below T = 182 K; no antipolar order above 477 K
critical field at 400 K = 1.32 MV/cm
rough breakdown field = 4.0 MV/cm; used/breakdown = 0.75
film 10 nm; interface layer 0.5 nm, eps_r 30
voltage at Ec: film 1.93 V, layer adds 0.20 V
vacuum field energy at top field = 0.40 J/cm3
distance below Ec where energy gain is about kT (not the full rounding width), (10 nm)^3 grain = 0.033 MV/cm
rough electrostriction 0.05 m4/C2, stiffness 200 GPa
strain term/beta = 0.080; first order beyond 0.238
rough tunnel barrier 2.0 eV, mass ratio 0.2
tunnel current at top field = 1.1e-05 A/cm2
tunnel loss in 1 ms hold = 3.2e-02 J/cm3
OK
```
